# Additive voltage per e-fold for an ion-transfer interface and hopping film: a program that tests the result

```python
"""Voltage per e-fold of current for an electrode interface in series with a film.

Result under test, when both elements are strongly driven:
    dV/d ln J = S_b + S_h,  S_b = kT/(alpha z e),  S_h = 2 kT L/(z e a)
J: ionic current density (A/cm2), V: total voltage, eta: interface overpotential,
alpha: anodic transfer coefficient, z: ion charge number, L: gap, a: hop length.
The interface follows the full Butler-Volmer law. The film is a chain of sites
with forward and backward hops, solved for its steady state.
Energies are in eV, voltages in V, and lengths in nm unless a name says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

q = const.e
k_ev = const.k / const.e

# Assumed parameters for a model silver-ion cell with a silicon-oxide gap;
# the field needed for a given current depends strongly on the hop barrier
T = 300.0
z = 1
alpha = 0.5
hop_nm = 0.4
hops = 8
gap_nm = hops * hop_nm
barrier_ev = 0.5
attempt_hz = 1e13
ions_cm3 = 1e18
j0 = 1e-4
J_work = 1e-2
kT = k_ev * T
f = z / kT


def hop_prefactor(temp):
    """One-way hopping current density at zero field, A/cm2."""
    return (z * q * ions_cm3 * hop_nm * 1e-7 * attempt_hz
            * np.exp(-barrier_ev / (k_ev * temp)))


jh = hop_prefactor(T)


def interface_current(eta, exchange):
    return exchange * (np.exp(alpha * f * eta) - np.exp(-(1 - alpha) * f * eta))


def film_current(voltage, n=hops, temp=T):
    """Steady flux through n barriers, equal concentrations at both ends."""
    half_drop = z * voltage / (2 * n * k_ev * temp)
    forward, backward = np.exp(half_drop), np.exp(-half_drop)
    matrix = (np.diag(np.full(n - 1, forward + backward))
              - np.diag(np.full(n - 2, forward), -1)
              - np.diag(np.full(n - 2, backward), 1))
    source = np.zeros(n - 1)
    source[0] += forward
    source[-1] += backward
    conc = np.linalg.solve(matrix, source)
    return hop_prefactor(temp) * (forward - backward * conc[0])


def solve_cell(voltage, exchange=j0, n=hops):
    """Current density and overpotential from current continuity."""
    eta = brentq(lambda x: interface_current(x, exchange)
                 - film_current(voltage - x, n),
                 0.0, voltage, xtol=1e-16, rtol=1e-15)
    return film_current(voltage - eta, n), eta


def cell_voltage(current, exchange=j0, n=hops):
    return brentq(lambda v: np.log(solve_cell(v, exchange, n)[0] / current),
                  0.01, 4.0, xtol=1e-12)


def film_voltage(current, temp=T):
    return brentq(lambda v: film_current(v, hops, temp) - current,
                  0.0, 4.0, xtol=1e-13)


def numerical_slope(voltage, exchange=j0):
    h = 1e-4
    up = solve_cell(voltage + h, exchange)[0]
    down = solve_cell(voltage - h, exchange)[0]
    return 2 * h / np.log(up / down)


S_b = kT / (alpha * z)
S_h = 2 * kT * gap_nm / (z * hop_nm)
S = S_b + S_h

# Working point and one e-fold above it, from the full laws
V1 = cell_voltage(J_work)
V2 = cell_voltage(np.e * J_work)
eta1 = solve_cell(V1)[1]
eta2 = solve_cell(V2)[1]
Vh1, Vh2 = V1 - eta1, V2 - eta2
slope_work = numerical_slope(V1)
assert abs(slope_work / S - 1) < 2e-3   # backward hops remain at 0.1 percent level
assert abs((V2 - V1) / S - 1) < 2e-3
assert abs((eta2 - eta1) / S_b - 1) < 2e-3
assert abs((Vh2 - Vh1) / S_h - 1) < 2e-3

# Exact local sum at strong, intermediate and weak drive, and for a fast interface
fast_j0 = 1e4 * J_work
for volts, exchange in ((V1, j0), (0.5, j0), (0.05, j0), (V1, fast_j0)):
    eta = solve_cell(volts, exchange)[1]
    local = (1 / (f * (alpha + 1 / np.expm1(f * eta)))
             + S_h * np.tanh((volts - eta) / S_h))
    assert abs(numerical_slope(volts, exchange) / local - 1) < 1e-5
slope_fast = numerical_slope(V1, fast_j0)
assert abs(slope_fast / S_h - 1) < 3e-3
V_low = 0.01
slope_low = numerical_slope(V_low)
assert abs(slope_low / V_low - 1) < 1e-2

# Integrated law, effect of the exchange current, and effect of the gap
J_closed = j0**(S_b / S) * jh**(S_h / S) * np.exp(V1 / S)
assert abs(J_closed / J_work - 1) < 2e-3
shift = cell_voltage(J_work, j0 / 10) - V1
assert abs(shift / (S_b * np.log(10)) - 1) < 2e-3
slope_slow = numerical_slope(V1 + shift, j0 / 10)
assert abs(slope_slow / slope_work - 1) < 1e-3
half_gap = (cell_voltage(np.e * J_work, n=hops // 2)
            - cell_voltage(J_work, n=hops // 2))
assert abs(half_gap / (S_b + S_h / 2) - 1) < 2e-3

# Ion concentration growing as a power of the current
power = 0.1
step = 1e-3


def film_voltage_rising(log_ratio):
    current = J_work * np.exp(log_ratio)
    return film_voltage(current / np.exp(power * log_ratio))


S_h_rising = (film_voltage_rising(step) - film_voltage_rising(-step)) / (2 * step)
assert abs(S_h_rising / ((1 - power) * S_h) - 1) < 2e-3


# Tilted cosine barrier: its top and bottom move with the field
def tilted_barrier(tilt):
    def energy(angle):
        return barrier_ev / 2 * (1 - np.cos(angle)) - tilt * angle / (2 * np.pi)
    opts = {"xatol": 1e-9}
    low = minimize_scalar(energy, bounds=(0, np.pi / 2),
                          method="bounded", options=opts).fun
    top = -minimize_scalar(lambda x: -energy(x), bounds=(np.pi / 2, np.pi),
                           method="bounded", options=opts).fun
    return top - low


small = 0.002
barrier_rate = (tilted_barrier(small) - tilted_barrier(0.0)) / small
assert abs(barrier_rate + 0.5) < 1e-3


def cosine_film_voltage(current):
    def excess(tilt):
        b = tilted_barrier(tilt)
        return jh * (np.exp((barrier_ev - b) / kT)
                     - np.exp((barrier_ev - b - tilt) / kT)) - current
    return hops * brentq(excess, 1e-4, 0.6) / z


S_h_cosine = cosine_film_voltage(np.e * J_work) - cosine_film_voltage(J_work)
assert 1.0 < S_h_cosine / S_h < 1.2

# Electron tunnelling: zero-temperature electrodes, WKB through a trapezoid
electron_barrier_ev = 3.5
mass_ratio = 0.5


def tunnel_current(volts, width_nm):
    kappa = np.sqrt(2 * mass_ratio * const.m_e * q) / const.hbar
    scale = q * const.m_e * q**2 / (2 * np.pi**2 * const.hbar**3)

    def integrand(depth):
        high = electron_barrier_ev + depth
        low = max(high - volts, 0.0)
        action = kappa * width_nm * 1e-9 * 2 / 3 * (high**1.5 - low**1.5) / volts
        return min(depth, volts) * np.exp(-2 * action)
    return scale * quad(integrand, 0, 4, points=[volts], limit=200)[0] * 1e-4


field_v_nm = Vh1 / gap_nm
J_tunnel = tunnel_current(Vh1, gap_nm)
gap_cross = brentq(lambda w: np.log(tunnel_current(field_v_nm * w, w) / J_work),
                   0.6, gap_nm)
assert J_tunnel < 1e-3 * J_work

# Other neglected effects
permittivity = 3.9
space_field = (q * ions_cm3 * 1e6 * gap_nm * 1e-9
               / (permittivity * const.epsilon_0)) * 1e-8
side_nm = 50.0
ions_in_device = ions_cm3 * side_nm**2 * gap_nm * 1e-21
breakdown = 10.0
heat_conductivity = 1.0
heating = J_work * 1e4 * V1 * gap_nm * 1e-9 / heat_conductivity
T_hot = 358.0
S_h_hot_limit = 2 * k_ev * T_hot * hops / z
S_h_hot = (film_voltage(J_work * np.exp(step), T_hot)
           - film_voltage(J_work * np.exp(-step), T_hot)) / (2 * step)
silver_density, silver_molar = 10.5, 107.9
atom_cm3 = silver_molar / (silver_density * const.N_A)
growth_nm_s = J_work / (z * q) * atom_cm3 * 1e7
time_one_percent = 0.01 * gap_nm / growth_nm_s * 1e3

print(f"Temperature: {T:.0f} K; kT/e: {kT*1e3:.2f} mV")
print(f"Ion charge number: {z}; transfer coefficient: {alpha}")
print(f"Gap: {gap_nm:.1f} nm; hop length: {hop_nm} nm; hops: {hops}")
print(f"Hop barrier: {barrier_ev} eV; attempt rate: {attempt_hz:.0e} Hz")
print(f"Mobile ions: {ions_cm3:.0e} cm^-3")
print(f"Exchange current density j0: {j0:.1e} A/cm2")
print(f"Hopping prefactor jh: {jh:.3e} A/cm2")
print(f"Working current density J: {J_work:.1e} A/cm2")
print(f"Interface S_b: {S_b:.4f} V per e-fold")
print(f"Film S_h: {S_h:.4f} V per e-fold")
print(f"Sum S: {S:.4f} V per e-fold")
print(f"Sum S per decade: {S*np.log(10):.3f} V")
print(f"Interface share of S: {100*S_b/S:.1f} %")
print(f"At J: V = {V1:.4f} V, eta = {eta1:.4f} V, V_h = {Vh1:.4f} V")
print(f"At eJ: V = {V2:.4f} V, eta = {eta2:.4f} V, V_h = {Vh2:.4f} V")
print(f"Full-law voltage for one e-fold: {V2-V1:.4f} V")
print(f"Full-law local slope at J: {slope_work:.4f} V per e-fold")
print(f"Drive at J: f*eta = {f*eta1:.2f}, 2V_h/S_h = {2*Vh1/S_h:.2f}")
print(f"Closed-form J at the same V: {J_closed:.5f} A/cm2")
print(f"Voltage shift for j0/10: {shift:.4f} V")
print(f"Local slope for j0/10 at same J: {slope_slow:.4f} V per e-fold")
print(f"Fast interface, j0 = {fast_j0:.0f} A/cm2: {slope_fast:.4f} V per e-fold")
print(f"Local slope at V = {V_low} V: {slope_low:.5f} V per e-fold")
print(f"Half gap, full-law e-fold: {half_gap:.4f} V")
print(f"Film term if ions grow as J^{power}: {S_h_rising:.4f} V per e-fold")
print(f"Barrier change per unit tilt energy: {barrier_rate:.4f}")
print(f"Film e-fold with cosine barrier: {S_h_cosine:.4f} V")
print(f"Cosine-barrier change of film term: {100*(S_h_cosine/S_h-1):.1f} %")
print(f"Second similar electrode would add: {100*S_b/S:.1f} % of S")
print(f"Field at J: {field_v_nm*10:.2f} MV/cm; at eJ: {Vh2/gap_nm*10:.2f} MV/cm")
print(f"Rough breakdown field: {breakdown:.0f} MV/cm")
print(f"Relative permittivity: {permittivity}")
print(f"Field change by bare ion charge: {space_field:.3f} MV/cm")
print(f"Ions in a {side_nm:.0f} nm square device: {ions_in_device:.1f}")
print(f"Electron barrier: {electron_barrier_ev} eV; mass ratio: {mass_ratio}")
print(f"Tunnelling current density: {J_tunnel:.1e} A/cm2")
print(f"Gap where tunnelling equals J, same field: {gap_cross:.2f} nm")
print(f"Oxide heat conductivity: {heat_conductivity} W/(m K)")
print(f"Heating across the oxide, upper bound: {heating:.1e} K")
print(f"Film term at {T_hot:.0f} K, strong limit: {S_h_hot_limit:.4f} V per e-fold")
print(f"Film term at {T_hot:.0f} K, same J: {S_h_hot:.4f} V per e-fold")
print(f"Silver: {silver_density} g/cm3, {silver_molar} g/mol")
print(f"Plating rate at J: {growth_nm_s:.2f} nm/s")
print(f"Time for gap to close by 1 % if the anode face stays fixed: {time_one_percent:.2f} ms")
print("tests ok")
```

Printed output:

```
Temperature: 300 K; kT/e: 25.85 mV
Ion charge number: 1; transfer coefficient: 0.5
Gap: 3.2 nm; hop length: 0.4 nm; hops: 8
Hop barrier: 0.5 eV; attempt rate: 1e+13 Hz
Mobile ions: 1e+18 cm^-3
Exchange current density j0: 1.0e-04 A/cm2
Hopping prefactor jh: 2.554e-04 A/cm2
Working current density J: 1.0e-02 A/cm2
Interface S_b: 0.0517 V per e-fold
Film S_h: 0.4136 V per e-fold
Sum S: 0.4653 V per e-fold
Sum S per decade: 1.071 V
Interface share of S: 11.1 %
At J: V = 1.7555 V, eta = 0.2381 V, V_h = 1.5173 V
At eJ: V = 2.2206 V, eta = 0.2898 V, V_h = 1.9307 V
Full-law voltage for one e-fold: 0.4651 V
Full-law local slope at J: 0.4648 V per e-fold
Drive at J: f*eta = 9.21, 2V_h/S_h = 7.34
Closed-form J at the same V: 0.01001 A/cm2
Voltage shift for j0/10: 0.1190 V
Local slope for j0/10 at same J: 0.4648 V per e-fold
Fast interface, j0 = 100 A/cm2: 0.4135 V per e-fold
Local slope at V = 0.01 V: 0.01000 V per e-fold
Half gap, full-law e-fold: 0.2584 V
Film term if ions grow as J^0.1: 0.3718 V per e-fold
Barrier change per unit tilt energy: -0.4998
Film e-fold with cosine barrier: 0.4553 V
Cosine-barrier change of film term: 10.1 %
Second similar electrode would add: 11.1 % of S
Field at J: 4.74 MV/cm; at eJ: 6.03 MV/cm
Rough breakdown field: 10 MV/cm
Relative permittivity: 3.9
Field change by bare ion charge: 0.148 MV/cm
Ions in a 50 nm square device: 8.0
Electron barrier: 3.5 eV; mass ratio: 0.5
Tunnelling current density: 8.5e-09 A/cm2
Gap where tunnelling equals J, same field: 2.01 nm
Oxide heat conductivity: 1.0 W/(m K)
Heating across the oxide, upper bound: 5.6e-07 K
Film term at 358 K, strong limit: 0.4936 V per e-fold
Film term at 358 K, same J: 0.3204 V per e-fold
Silver: 10.5 g/cm3, 107.9 g/mol
Plating rate at J: 10.65 nm/s
Time for gap to close by 1 % if the anode face stays fixed: 3.00 ms
tests ok
```
